# Numerical propagation of the Jaynes–Cummings model: truncation, splitting and Krylov errors: a numerical check

```python
# Jaynes-Cummings propagation, atomic units.
# H = wc a^+a + (wa/2) sz + B, B = g(a s+ + a^+ s-), D = wa - wc, A = D sz/2,
# N = a^+a + s+s-, V = A + B, Om = sqrt(D^2/4 + g^2 N).
# Under test: U(t) = exp(-i wc (N-1/2) t) [cos(Om t) - i V sin(Om t)/Om];
# photon cutoff M, start |e>|alpha>, lam=|alpha|^2: err^2 <= 4 p_M + T_{M+1}
# (p_n Poisson weight, T_k = sum_{n>=k} p_n); Poisson tail bounds; Strang
# splitting (Fock and x/p grid) and Lanczos errors and bounds.
# Vectors are [excited block; ground block], photons 0..M in each.
import numpy as np, mpmath as mp
from numpy.linalg import norm, eigh, matrix_power
from scipy.linalg import expm, logm, eigh_tridiagonal
from scipy.special import gammaln, gammainc, jv
from scipy.constants import physical_constants as pc
wc, g, D, lam, t, MREF = 0.1, 0.001, 0.002, 16.0, 25000.0, 150
fs = pc['atomic unit of time'][0]*1e15
eV = pc['Hartree energy in eV'][0]
def out(label, v, unit=''): print(f"{label} = {v:.6g} {unit}".rstrip())
def pois(n, l=lam): return np.exp(n*np.log(l) - l - gammaln(n + 1.0))
def tail(k, l=lam): return gammainc(k, l)
def ops(M, D):
    a = np.diag(np.sqrt(np.arange(1.0, M + 1)), 1)
    c = np.kron([[0, 1], [0, 0]], a)
    n = np.arange(M + 1.0)
    return D/2*np.kron(np.diag([1.0, -1]), np.eye(M + 1)), g*(c + c.T), np.r_[n + 1, n], a
def start(M, excited=True):
    c, z = np.sqrt(pois(np.arange(M + 1.0))), np.zeros(M + 1)
    return (np.r_[c, z] if excited else np.r_[z, c]).astype(complex)
def embed(v):
    h = len(v)//2; z = np.zeros(MREF + 1 - h)
    return np.r_[v[:h], z, v[h:], z]
def closed(v, t, D):  # block closed form of exp(-iVt); unpaired states get a phase
    h = len(v)//2; e, q = v[:h], v[h:]
    b = g*np.sqrt(np.arange(1.0, h)); om = np.hypot(D/2, b)
    c, s = np.cos(om*t), np.sin(om*t)/om
    return np.r_[(c - .5j*D*s)*e[:-1] - 1j*b*s*q[1:], e[-1]*np.exp(-.5j*D*t),
                 q[0]*np.exp(.5j*D*t), (c + .5j*D*s)*q[1:] - 1j*b*s*e[:-1]]
def inversion(v): h = len(v)//2; return norm(v[:h])**2 - norm(v[h:])**2
def weights(v): h = len(v)//2; return abs(v[:h-1])**2 + abs(v[h+1:])**2

# closed operator form against the matrix exponential of the lab-frame H
rng = np.random.default_rng(1)
for Dx in (D, 0.0, -0.0035):
    A, B, N, a = ops(30, Dx); V = A + B; ok = N <= 30; tt = 3000.0
    H = wc*np.kron(np.eye(2), a.T@a) + (wc + Dx)/Dx*A + B if Dx else \
        wc*np.kron(np.eye(2), a.T@a) + wc/2*np.kron(np.diag([1., -1]), np.eye(31)) + B
    assert abs((V@V - np.diag(Dx**2/4 + g*g*N))[np.ix_(ok, ok)]).max() < 1e-18
    om = np.sqrt(Dx**2/4 + g*g*N); ph = np.exp(-1j*wc*(N - .5)*tt)
    U = ph[:, None]*(np.diag(np.cos(om*tt)) - 1j*V*(tt*np.sinc(om*tt/np.pi))[None, :])
    Ue = expm(-1j*H*tt)
    assert abs((U - Ue)[np.ix_(ok, ok)]).max() < 1e-9
    v = rng.normal(size=62) + 1j*rng.normal(size=62)
    assert norm(ph*closed(v, tt, Dx) - Ue@v) < 1e-8
x_op, p_op = (a + a.T)/np.sqrt(2), (a - a.T)/(1j*np.sqrt(2))
assert abs(g/np.sqrt(2)*(np.kron([[0, 1], [1, 0]], x_op)
           - np.kron([[0, -1j], [1j, 0]], p_op)) - B).max() < 1e-15
for l, v, u in (("wc", wc, "Eh"), ("g", g, "Eh"), ("Delta", D, "Eh"), ("lambda", lam, ""), ("t", t, "au")):
    out(l, v, u)
print(f"wc = {wc*eV:.4f} eV, g = {g*eV*1e3:.3f} meV, t = {t*fs:.2f} fs")
n = np.arange(MREF + 1.0); p = pois(n); b = g*np.sqrt(n + 1); d = D/2; Om = np.hypot(d, b)
W = lambda s: np.sum(p*(d*d + b*b*np.cos(2*Om*s))/Om**2)
ref = closed(start(MREF), t, D)
trev = 2*np.pi*np.sqrt(d*d + g*g*(lam + 1))/g**2
ts = np.linspace(15000, 40000, 5001); tpk = ts[np.argmax([W(s) for s in ts])]
assert abs(tpk/trev - 1) < 0.1
out("Omega(N=lambda+1)", np.sqrt(d*d + g*g*(lam + 1)), "Eh")
print(f"revival estimate = {trev:.0f} au = {trev*fs:.1f} fs; max of W at {tpk:.0f} au")
print(f"W(t) closed form = {W(t):.8f}")

# truncation: diagonalised truncated lab H against the closed form
Nref = ops(MREF, D)[2]
for M in (20, 30, 40):
    for Dx in (D, 0.0):
        A, B, N, a = ops(M, Dx)
        E, Q = eigh(wc*np.diag(N - .5) + A + B)
        bound = 4*pois(M) + tail(M + 1); e2, dW = [], []
        tstar = np.pi/(g*np.sqrt(M + 1))
        for s in np.r_[np.linspace(0, t, 120), tstar]:
            ev = lambda v: embed(Q@(np.exp(-1j*E*s)*(Q.T@v)))
            ph = np.exp(-1j*wc*(Nref - .5)*s)
            ex, tr = ph*closed(start(MREF), s, Dx), ev(start(M))
            om = np.hypot(Dx/2, g*np.sqrt(M + 1))
            u = np.cos(om*s) - .5j*Dx*np.sin(om*s)/om
            f = pois(M)*(2 - 2*(np.exp(.5j*Dx*s)*u).real) + tail(M + 1)
            e2.append(norm(ex - tr)**2); dW.append(abs(inversion(ex) - inversion(tr)))
            assert abs(e2[-1] - f) < 1e-5*bound and e2[-1] <= bound*(1 + 1e-5)
            assert dW[-1] <= 2*pois(M) + tail(M + 1) + 1e-9
            assert norm(ex - tr/norm(tr)) <= np.sqrt(e2[-1]) + tail(M + 1) + 1e-9
            eg = norm(ph*closed(start(MREF, False), s, Dx) - ev(start(M, False)))**2
            assert abs(eg/tail(M + 1) - 1) < 1e-5
        assert max(e2) > 2*tail(M + 1)
        if Dx == 0: assert abs(e2[-1]/bound - 1) < 1e-5
        if M == 30 and Dx:
            print(f"M=30: p_M = {pois(M):.4e}, T_(M+1) = {tail(M+1):.4e}")
            print(f"M=30: max err^2 = {max(e2):.4e}, bound = {bound:.4e}")
            print(f"M=30: max |dW| = {max(dW):.4e}, bound = {2*pois(M)+tail(M+1):.4e}")

# Poisson tails against explicit 40-digit sums
geo = lambda k, l=lam: pois(k, l)*(k + 1)/(k + 1 - l)
cher = lambda k, l=lam: np.exp(-l + k*(1 + np.log(l/k)))
bern = lambda k, l=lam: np.exp(-(k - l)**2/(2*l + 2*(k - l)/3))
mp.mp.dps = 40
for l in (4, 16, 50):
    for k in range(l + 1, l + 62, 6):
        term = mp.exp(-l)*mp.mpf(l)**k/mp.factorial(k); T = mp.mpf(0)
        for j in range(k, k + 300): T += term; term *= mp.mpf(l)/(j + 1)
        T = float(T)
        assert abs(tail(k, l)/T - 1) < 1e-10
        assert pois(k, l) <= T <= geo(k, l) and T <= cher(k, l) <= bern(k, l)
print(f"k=30: T = {tail(30):.4e}, geometric {geo(30):.4e}, Chernoff {cher(30):.4e}, Bernstein {bern(30):.4e}")
eps = 1e-8; L = np.log(4/eps**2)
first = lambda f: next(k for k in range(17, 200) if f(k) <= eps**2)
Mex, M = first(lambda k: 4*pois(k) + tail(k + 1)), first(lambda k: 4*pois(k) + geo(k + 1))
Mch = first(lambda k: 4*cher(k)); Mbe = int(np.ceil(lam + L/3 + np.sqrt(L*L/9 + 2*lam*L)))
assert Mex <= M <= Mch <= Mbe and 4*tail(Mbe) <= eps**2
print(f"eps = {eps:.0e}, L = {L:.4f}; M: exact {Mex}, geometric {M}, Chernoff {Mch}, Bernstein {Mbe}")
A, B, N, a = ops(M, D); V = A + B; v0 = start(M); E, Q = eigh(V)
vM = embed(Q@(np.exp(-1j*E*t)*(Q.T@v0)))
assert norm(vM - ref) <= eps and abs(inversion(vM) - W(t)) < 1e-11
print(f"M={M}: truncation err(t) = {norm(vM-ref):.3e}, bound = {np.sqrt(4*pois(M)+tail(M+1)):.3e}")

# Strang splitting in the Fock basis
def strang(v, t, ns, D):
    h = len(v)//2; e, q = v[:h].copy(), v[h:].copy(); tau = t/ns
    ang = g*np.sqrt(np.arange(1.0, h))*tau; c, s = np.cos(ang), -1j*np.sin(ang)
    hp = np.exp(-.25j*D*tau); e *= hp; q /= hp; fp = hp*hp; fq = 1/fp
    for i in range(ns):
        e[:-1], q[1:] = c*e[:-1] + s*q[1:], c*q[1:] + s*e[:-1]
        e *= fp; q *= fq
    return np.r_[e/hp, q*hp]
A1, B1, N1, _ = ops(10, D); ok = np.ix_(N1 <= 10, N1 <= 10)
step = lambda A, B, tau: expm(-.5j*A*tau)@expm(-1j*B*tau)@expm(-.5j*A*tau)
tau = 20.0; corr = tau**2*(D*D/24*B1 - g*g/3*N1[:, None]*A1)
assert norm((1j*logm(step(A1, B1, tau))/tau - A1 - B1 - corr)[ok]) < 0.02*norm(corr[ok])
tau = 300.0; th = np.r_[d*tau, np.arccos(np.cos(d*tau)*np.cos(g*np.sqrt(np.arange(1., 11))*tau))]
assert abs(np.sort(np.angle(np.linalg.eigvals(step(A1, B1, tau)))) - np.sort(np.r_[th, -th])).max() < 1e-10
lab = matrix_power(step(A + wc*np.diag(N - .5), B, t/200), 200)@v0
assert norm(lab - np.exp(-1j*wc*(N - .5)*t)*strang(v0, t, 200, D)) < 1e-8
assert norm(strang(v0, t, 7, 0.0) - closed(v0, t, 0.0)) < 1e-12
kap, chi = d*d*b*b/(6*Om), d*b*(d*d + 2*b*b)/(6*Om**2)
Clead = np.sqrt(np.sum(p*((t*kap)**2 + (chi*np.sin(Om*t))**2)))
Cbnd = t*np.sqrt(np.sum(p*(d*d*b/6 + abs(d)*b*b/3)**2))
ss = 300.0; Cs = np.sqrt(np.sum(p*((ss*kap)**2 + (chi*np.sin(Om*ss))**2)))
assert abs(norm(strang(v0, ss, 30, D) - closed(v0, ss, D))/(Cs*100) - 1) < 0.01  # tilt-dominated
print(f"Strang err/tau^2: leading {Clead:.5e}, rigorous bound {Cbnd:.5e} au^-2")
target = 1e-6; nS = int(np.ceil(1.01*t*np.sqrt(Clead/target)))
for ns in (50, 500, 1000, 4000, nS):
    vs = strang(v0, t, ns, D); er = norm(embed(vs) - ref); tau = t/ns
    assert er <= Cbnd*tau**2 + eps and abs(weights(vs) - weights(v0)).sum() < 1e-10
    if ns >= 1000: assert abs(er/(Clead*tau**2) - 1) < 0.01
    print(f"Fock Strang steps {ns}, tau {tau:.4g} au: err {er:.4e}, leading {Clead*tau**2:.4e}")
assert er <= target
print(f"W(t) Fock Strang = {inversion(vs):.8f}")

# Strang splitting on an x grid with FFT
nx = 128; dx = 28.0/nx; x = -14 + dx*np.arange(nx); pk = 2*np.pi*np.fft.fftfreq(nx, dx)
Phi = np.zeros((M + 1, nx)); Phi[0] = np.pi**-.25*np.exp(-x*x/2); Phi[1] = np.sqrt(2)*x*Phi[0]
for k in range(1, M): Phi[k+1] = np.sqrt(2/(k+1))*x*Phi[k] - np.sqrt(k/(k+1))*Phi[k-1]
assert abs(Phi@Phi.T*dx - np.eye(M + 1)).max() < 1e-10
def grid(ns, D):
    tau = t/ns; hx = g*x/np.sqrt(2); r = np.hypot(hx, D/2)
    c, s = np.cos(r*tau/2), tau/2*np.sinc(r*tau/2/np.pi)
    u1, u2, u3 = c - .5j*D*s, -1j*hx*s, c + .5j*D*s
    cp, sp = np.cos(g*pk*tau/np.sqrt(2)), np.sin(g*pk*tau/np.sqrt(2))
    e, q = v0[:M+1]@Phi, v0[M+1:]@Phi
    for i in range(ns):
        fe, fq = np.fft.fft(u1*e + u2*q), np.fft.fft(u2*e + u3*q)
        e, q = np.fft.ifft(cp*fe + sp*fq), np.fft.ifft(cp*fq - sp*fe)
        e, q = u1*e + u2*q, u2*e + u3*q
    ex = closed(v0, t, D)
    er = np.sqrt(dx)*norm(np.r_[e - ex[:M+1]@Phi, q - ex[M+1:]@Phi])
    v = np.r_[Phi@e, Phi@q]*dx
    return er, abs(weights(v) - weights(v0)).sum(), inversion(v)
g1, g2, g0 = grid(4000, D), grid(8000, D), grid(4000, 0.0)
assert 3.9 < g1[0]/g2[0] < 4.1 and 3.7 < g1[1]/g2[1] < 4.3 and g0[0] > 1e-4
print(f"grid: {nx} points, dx = {dx:.5f}")
for ns, r in ((4000, g1), (8000, g2)):
    print(f"grid split steps {ns}: err {r[0]:.4e}, block-weight drift {r[1]:.4e}, W {r[2]:.6f}")
print(f"grid split Delta=0, 4000 steps: err {g0[0]:.4e}")
print(f"grid steps for {target:.0e}, tau^2 extrapolation = {8000*np.sqrt(g2[0]/target):.3e}")

# Lanczos with full reorthogonalisation
def lanczos(H, v, m):
    Q = np.zeros((len(v), m + 1), complex); Q[:, 0] = v/norm(v); al, be = np.zeros(m), np.zeros(m)
    for j in range(m):
        w = H@Q[:, j]; al[j] = np.vdot(Q[:, j], w).real
        for _ in range(2): w = w - Q[:, :j+1]@(Q[:, :j+1].conj().T@w)
        be[j] = norm(w); Q[:, j+1] = w/be[j]
    return Q, al, be
gx, gw = np.polynomial.legendre.leggauss(200)
def kstep(Q, al, be, m, tau):
    th, S = eigh_tridiagonal(al[:m], be[:m-1]); s = tau*(gx + 1)/2
    post = be[m-1]*tau/2*np.sum(gw*abs(np.exp(-1j*np.outer(s, th))@(S[-1]*S[0])))
    return Q[:, :m]@(S@(np.exp(-1j*th*tau)*S[0])), post
bes = lambda z, m: 4*abs(jv(np.arange(m, m + 400), z)).sum()
fac = lambda z, m: 4*np.exp(np.arange(m, m + 400)*np.log(z/2) - gammaln(np.arange(m, m + 400) + 1.)).sum()
rho = np.sqrt(d*d + g*g*M); assert abs(abs(E).max() - rho) < 1e-14
out("rho", rho, "Eh"); out("rho*t", rho*t)
u0 = v0/norm(v0); Q, al, be = lanczos(V, u0, 30)
T5 = (np.diag(al[:5]) + np.diag(be[:4], 1) + np.diag(be[:4], -1))/rho
pe = [norm(matrix_power(V/rho, j)@u0 - Q[:, :5]@matrix_power(T5, j)[:, 0]) for j in range(6)]
assert max(pe[:5]) < 1e-13 and pe[5] > 1e-6
tau = 1000.0
for m in range(2, 31):
    vk, post = kstep(Q, al, be, m, tau); er = norm(vk - closed(u0, tau, D))
    # 1e-13 is the rounding floor of the measured error
    assert er <= post*(1 + 1e-4) + 1e-13 and er <= bes(rho*tau, m) + 1e-13
    assert bes(rho*tau, m) <= fac(rho*tau, m) and abs(norm(vk) - 1) < 1e-12
    if m in (8, 12, 16, 20):
        print(f"Lanczos tau=1000 au m={m}: err {er:.3e}, post {post:.3e}, Bessel {bes(rho*tau,m):.3e}, factorial {fac(rho*tau,m):.3e}")
tau = 10.0; need = []
for H, ph in ((V, 1.0), (V + wc*np.diag(N - .5), np.exp(-1j*wc*(N - .5)*tau))):
    Q, al, be = lanczos(H, u0, 80); ex = ph*closed(u0, tau, D)
    need.append(next(m for m in range(2, 81) if norm(kstep(Q, al, be, m, tau)[0] - ex) < 1e-8))
assert need[1] > 3*need[0]
print(f"m for err<1e-8, tau=10 au: rotating frame {need[0]}, lab frame {need[1]}")
m = 30; K = next(k for k in range(1, 500) if k*bes(rho*t/k, m) + eps <= target)
v, ps = v0.copy(), 0.0
for i in range(K):
    nv = norm(v); vk, post = kstep(*lanczos(V, v, m), m, t/K); v = nv*vk; ps += post
ek = norm(v - closed(v0, t, D))
assert ek <= ps*(1 + 1e-4) + 1e-12 and ek <= K*bes(rho*t/K, m) and norm(embed(v) - ref) <= target
print(f"Lanczos m={m}: substeps {K}, tau {t/K:.1f} au, rho*tau {rho*t/K:.3f}, matvecs {K*m}")
print(f"propagation err {ek:.3e}, post sum {ps:.3e}, a priori {K*bes(rho*t/K,m):.3e}")
print(f"total err vs 150 photons {norm(embed(v)-ref):.3e}, W(t) Lanczos = {inversion(v):.8f}")
out("Fock Strang steps / Lanczos matvecs", nS/(K*m))
print("success")
```

Output:

```
wc = 0.1 Eh
g = 0.001 Eh
Delta = 0.002 Eh
lambda = 16
t = 25000 au
wc = 2.7211 eV, g = 27.211 meV, t = 604.72 fs
Omega(N=lambda+1) = 0.00424264 Eh
revival estimate = 26657 au = 644.8 fs; max of W at 26730 au
W(t) closed form = -0.01546373
M=30: p_M = 5.6393e-04, T_(M+1) = 5.6726e-04
M=30: max err^2 = 2.8104e-03, bound = 2.8230e-03
M=30: max |dW| = 1.5814e-03, bound = 1.6951e-03
k=30: T = 1.1312e-03, geometric 1.1655e-03, Chernoff 7.7640e-03, Bernstein 8.7217e-03
eps = 1e-08, L = 38.2277; M: exact 61, geometric 61, Chernoff 63, Bernstein 66
M=61: truncation err(t) = 5.043e-09, bound = 5.219e-09
Strang err/tau^2: leading 1.67263e-05, rigorous bound 1.62617e-04 au^-2
Fock Strang steps 50, tau 500 au: err 1.1511e+00, leading 4.1816e+00
Fock Strang steps 500, tau 50 au: err 4.1955e-02, leading 4.1816e-02
Fock Strang steps 1000, tau 25 au: err 1.0463e-02, leading 1.0454e-02
Fock Strang steps 4000, tau 6.25 au: err 6.5341e-04, leading 6.5337e-04
Fock Strang steps 103267, tau 0.2421 au: err 9.8031e-07, leading 9.8029e-07
W(t) Fock Strang = -0.01546463
grid: 128 points, dx = 0.21875
grid split steps 4000: err 1.9157e-03, block-weight drift 1.1809e-04, W -0.016835
grid split steps 8000: err 4.7889e-04, block-weight drift 2.9519e-05, W -0.015807
grid split Delta=0, 4000 steps: err 1.6111e-03
grid steps for 1e-06, tau^2 extrapolation = 1.751e+05
rho = 0.00787401 Eh
rho*t = 196.85
Lanczos tau=1000 au m=8: err 1.089e-02, post 1.238e-02, Bessel 1.667e+00, factorial 9.734e+00
Lanczos tau=1000 au m=12: err 1.068e-04, post 1.141e-04, Bessel 4.894e-02, factorial 1.641e-01
Lanczos tau=1000 au m=16: err 3.398e-07, post 3.544e-07, Bessel 3.286e-04, factorial 8.250e-04
Lanczos tau=1000 au m=20: err 4.863e-10, post 5.011e-10, Bessel 7.686e-07, factorial 1.616e-06
m for err<1e-8, tau=10 au: rotating frame 4, lab frame 46
Lanczos m=30: substeps 15, tau 1666.7 au, rho*tau 13.123, matvecs 450
propagation err 9.890e-11, post sum 1.035e-10, a priori 2.268e-07
total err vs 150 photons 5.044e-09, W(t) Lanczos = -0.01546373
Fock Strang steps / Lanczos matvecs = 229.482
success
```
